# Why Disorder Can Lower the Resistance of a Superconducting Tunnel Contact: test program

```python
"""
Reflectionless tunnelling at a normal-superconducting contact.

Result under test (resistance r in units h/(2 e^2 N), N spin-degenerate modes):
  incoherent: r = s + (2-G)^2/(2 G^2)
  coherent:   r = s + 1/I0'(psi),  psi + s I0(psi) = pi/2,
              I0(phi) = G sin(phi)/(1 - G sin(phi/2)^2)
G: barrier transparency; s: disorder length / Ohmic scattering length.
T: normal transmission eigenvalue of disorder plus barrier.
W: matrix taking incident waves to the barrier; w: eigenvalues of W^dagger W.
F: factor by which phase-coherent returns multiply weak pair conversion.
Disorder is built from partially reflecting planes with random unitary mode
mixing between them. Their scattering matrices are composed directly, without
the evolution equation from which the coherent formula follows.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def barrier_current(phi, gammas):
    g = np.atleast_1d(gammas)
    return np.mean(g * np.sin(phi) / (1 - g * np.sin(phi / 2) ** 2))


def barrier_slope(phi, gammas):
    g = np.atleast_1d(gammas)
    d = 1 - g * np.sin(phi / 2) ** 2
    return np.mean(g * np.cos(phi) / d + g**2 * np.sin(phi) ** 2 / (2 * d**2))


def coherent_angle(s, gammas):
    return brentq(lambda x: x + s * barrier_current(x, gammas) - np.pi / 2,
                  0.0, np.pi / 2 + 1e-12)


def r_coherent(s, gammas):
    return s + 1 / barrier_slope(coherent_angle(s, gammas), gammas)


def r_incoherent(s, gamma):
    return s + (2 - gamma) ** 2 / (2 * gamma**2)


# ---- Andreev probability from Bogoliubov-de Gennes wave matching ----
def matched_andreev_probability(z, gap=1e-5):
    # energy zero, Fermi energy 1, hbar^2/2m = 1, delta barrier strength 2z
    q1, q2 = np.sqrt(1 + 1j * gap), -np.sqrt(1 - 1j * gap)
    matrix = np.array([
        [1, 0, -1, -1],
        [0, 1, 1j, -1j],
        [1j - 2 * z, 0, 1j * q1, 1j * q2],
        [0, -1j - 2 * z, q1, -q2]], dtype=complex)
    source = np.array([-1, 0, 2 * z + 1j, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, source)[1]) ** 2


for z in (0.0, 0.5, 2.0):
    transparency = 1 / (1 + z**2)
    expected = transparency**2 / (2 - transparency) ** 2
    # finite gap/Fermi-energy ratio leaves a small correction
    assert abs(matched_andreev_probability(z) / expected - 1) < 1e-3

# ---- pairwise identity behind the evolution of I(phi) ----
a, b, u = sp.symbols("a b u")
ha, hb = a / (1 - u * a), b / (1 - u * b)
fa, fb = a * sp.diff(ha, a), b * sp.diff(hb, b)
drift = -(fa + fb) / 2 + (fa - fb) * (a + b - 2 * a * b) / (2 * (a - b))
flow = -(1 - 2 * u) * ha * hb - u * (1 - u) * sp.diff(ha * hb, u)
assert sp.cancel(sp.together(drift - flow)) == 0

# ---- example: rough InSb layer with an Al contact ----
density = 3e15          # m^-2
mobility = 2.0          # m^2/(V s)
width, length = 2e-6, 1e-6
gamma = 0.2
temperature = 0.05      # K
edge_mass = 0.014       # electron masses, rough InSb band edge
band_gap = 0.24         # eV, rough InSb
sc_gap = 0.2e-3         # eV, rough Al
e, hbar = const.e, const.hbar
k_f = np.sqrt(2 * np.pi * density)
modes = int(k_f * width / np.pi)
mean_path = hbar * k_f * mobility / e
ohmic_path = np.pi * mean_path / 2
s0 = length / ohmic_path
parabolic = hbar**2 * k_f**2 / (2 * edge_mass * const.m_e * e)
fermi = band_gap / 2 * (np.sqrt(1 + 4 * parabolic / band_gap) - 1)
mass = edge_mass * (1 + 2 * fermi / band_gap)
velocity = hbar * k_f / (mass * const.m_e)
diffusion = velocity * mean_path / 2
thouless = hbar * diffusion / length**2 / e
thermal = const.k * temperature / e
unit_r = const.h / (2 * e**2 * modes)


# ---- classical walker solved as a Markov chain ----
def classical_contact(s, g, planes=40):
    ds = s / planes
    back = ds / (1 + ds)
    forward = 1 - back
    convert = g**2 / (2 - g) ** 2

    def index(species, gap_number, direction):
        return species * 2 * planes + 2 * (gap_number - 1) + direction

    step = np.zeros((4 * planes, 4 * planes))
    for species in (0, 1):
        for j in range(1, planes + 1):
            right, left = index(species, j, 0), index(species, j, 1)
            if j < planes:
                step[index(species, j + 1, 0), right] = forward
                step[left, right] = back
            else:
                step[left, right] = 1 - convert
                step[index(1 - species, j, 1), right] = convert
            step[right, left] = back
            if j > 1:
                step[index(species, j - 1, 1), left] = forward
    start = np.zeros(4 * planes)
    start[index(0, 1, 0)] = forward
    visits = np.linalg.solve(np.eye(4 * planes) - step, start)
    hole_exit = forward * visits[index(1, 1, 1)]
    hits = visits[index(0, planes, 0)] + visits[index(1, planes, 0)]
    return 1 / (2 * hole_exit), hits


r_walk, mean_hits = classical_contact(s0, gamma)
assert abs(r_walk / r_incoherent(s0, gamma) - 1) < 1e-8
assert abs(mean_hits - 1) < 1e-8
assert abs(classical_contact(3 * s0, gamma)[1] - 1) < 1e-8

# ---- phase-coherent planes with isotropic mode mixing ----
rng = np.random.default_rng(2718)
eye = np.eye(modes, dtype=complex)
n_planes, n_samples = 10, 16
n_energy, n_moment, n_factor = 8, 6, 4
plane_s = s0 / n_planes
plane_reflection = plane_s / (1 + plane_s)


def random_unitary():
    x = rng.normal(size=(modes, modes)) + 1j * rng.normal(size=(modes, modes))
    q, upper = np.linalg.qr(x)
    d = np.diag(upper)
    return q * (d / abs(d))


def add_plane(segment, tau, rho):
    # segment: reflection from the right, transmission right, transmission left
    # tau and rho are the same complex numbers for every mode
    r, t, t_left = segment
    loops = np.linalg.inv(eye - rho * r)
    return (rho * eye + tau**2 * (r @ loops),
            tau * (loops @ t), tau * (t_left @ loops))


def make_disorder(time_reversal, shifts):
    segments = [(0 * eye, eye.copy(), eye.copy()) for _ in shifts]
    tau = np.sqrt(1 - plane_reflection)
    rho = 1j * np.sqrt(plane_reflection)
    for _ in range(n_planes):
        to_right = random_unitary()
        # reciprocity ties the two directions together
        to_left = to_right.T if time_reversal else random_unitary()
        for i, shift in enumerate(shifts):
            r, t, t_left = add_plane(segments[i], tau, rho)
            p = np.exp(1j * shift)
            segments[i] = (p**2 * (to_right @ r @ to_left),
                           p * (to_right @ t), p * (t_left @ to_left))
    return segments


def add_barrier(segment):
    z = np.sqrt(1 / gamma - 1)
    tau = 1 / (1 + 1j * z)
    return add_plane(segment, tau, tau - 1)


def andreev_conductance(plus, minus):
    # holes at energy E see the conjugate electron matrix at -E
    r_e, t_e, _ = plus
    r_h, t_h = minus[0].conj(), minus[2].conj()
    amplitude = t_h @ np.linalg.solve(eye + r_e @ r_h, t_e)
    return 2 * np.sum(abs(amplitude) ** 2) / modes


def eigenvalue_conductance(segment):
    t_eig = np.linalg.svd(segment[1], compute_uv=False) ** 2
    return np.mean(2 * t_eig**2 / (2 - t_eig) ** 2), np.mean(t_eig)


def return_factor(shift):
    # electron-hole ladder: probabilities carrying the relative path phase
    pair = 0j
    for _ in range(n_planes):
        pair = plane_reflection + ((1 - plane_reflection) ** 2 * pair
                                   / (1 - plane_reflection * pair))
        pair *= np.exp(4j * shift)
    return ((1 + pair) / (1 - pair)).real


def measured_factor(plus, minus, phases=32):
    # weak pair conversion from the waves themselves, averaged over mirror phase
    total = 0.0
    for phase in 2 * np.pi * np.arange(phases) / phases:
        mirror = np.exp(1j * phase)
        electron = np.linalg.solve(eye - mirror * plus[0], plus[1])
        partner = np.linalg.solve(eye - mirror * minus[0], minus[1])
        total += np.sum(abs(partner.conj().T @ electron) ** 2) / modes
    return total / phases


energy_ratios = (3.5 * thermal / thouless, 10.0, 30.0)
phase_shifts = [x / (2 * s0 * n_planes) for x in energy_ratios]
g_sym, g_broken, g_eig, g_normal = [], [], [], []
energy_rows, moments, factor_rows = [], [], []
for sample in range(n_samples):
    shifts = [0.0]
    if sample < n_energy:
        for shift in phase_shifts:
            shifts += [shift, -shift]
    segments = make_disorder(True, shifts)
    full = [add_barrier(x) for x in segments]
    direct = andreev_conductance(full[0], full[0])
    assert abs(direct / eigenvalue_conductance(full[0])[0] - 1) < 1e-7
    g_sym.append(direct)
    if sample < n_energy:
        energy_rows.append([direct, andreev_conductance(full[1], full[2]),
                            andreev_conductance(full[3], full[4])])
    if sample < n_factor:
        factor_rows.append([measured_factor(segments[3], segments[4]),
                            measured_factor(segments[5], segments[6])])
    bare = make_disorder(False, [0.0])[0]
    closed = add_barrier(bare)
    g_broken.append(andreev_conductance(closed, closed))
    values = eigenvalue_conductance(closed)
    g_eig.append(values[0])
    g_normal.append(values[1])
    if sample < n_moment:
        for phase in 2 * np.pi * np.arange(64) / 64:
            wave = np.linalg.solve(eye - np.exp(1j * phase) * bare[0], bare[1])
            gram = wave.conj().T @ wave
            moments.append([np.trace(gram).real / modes,
                            np.sum(abs(gram) ** 2) / modes])

sim_sym, sim_broken = 1 / np.mean(g_sym), 1 / np.mean(g_broken)
sim_eig, sim_normal = 1 / np.mean(g_eig), 1 / np.mean(g_normal)
w_mean, w_square = np.mean(moments, axis=0)
g_energy = np.mean(energy_rows, axis=0)
factor_sim = np.mean(factor_rows, axis=0)
factor_formula = np.array([return_factor(x) for x in phase_shifts[1:]])
r_clean = r_incoherent(0.0, gamma)
r_inc, r_coh = r_incoherent(s0, gamma), r_coherent(s0, gamma)
r_energy = s0 + r_clean / factor_formula[0]


# ---- optimum disorder and limiting laws ----
def optimum(g):
    found = minimize_scalar(lambda x: r_coherent(x / g, g) * g,
                            bounds=(1e-6, 5), method="bounded",
                            options={"xatol": 1e-8})
    return found.x / g, found.fun / g


s_best, r_best = optimum(gamma)
tunnel = minimize_scalar(lambda x: x / np.cos(x) + 1 / np.sin(x),
                         bounds=(0.1, 1.4), method="bounded")
assert abs(optimum(1e-3)[1] * 1e-3 / tunnel.fun - 1) < 0.01
assert r_best < r_clean
far_s = 1000 / gamma
assert abs((r_coherent(far_s, gamma) - far_s) * gamma - 1) < 0.01

# ---- neglected effects ----
cosine_sq = 1 - ((np.arange(1000) + 0.5) / 1000) ** 2
z_sq = brentq(lambda x: np.mean(cosine_sq / (cosine_sq + x)) - gamma, 0.01, 100)
angular = cosine_sq / (cosine_sq + z_sq)
angular_change = r_coherent(s0, angular) / r_coh - 1
kfl = k_f * mean_path
dephasing_rate = const.k * temperature / hbar * np.log(kfl / 2) / kfl
phase_length = np.sqrt(diffusion / dephasing_rate)
field = const.h / (2 * e * length**2)

print("Rough InSb/Al inputs")
print(f"density = {density/1e4:.2e} cm^-2; mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"width = {width*1e6:.2f} um; length = {length*1e6:.2f} um")
print(f"barrier transparency = {gamma:.2f}; temperature = {temperature*1e3:.0f} mK")
print(f"band-edge mass = {edge_mass:.3f} m_e; InSb gap = {band_gap:.2f} eV")
print(f"Al superconducting gap = {sc_gap*1e3:.2f} meV")
print("Derived values")
print(f"Fermi wave number = {k_f/1e9:.4f} nm^-1; modes N = {modes}")
print(f"transport mean free path = {mean_path*1e9:.1f} nm")
print(f"Ohmic scattering length = {ohmic_path*1e9:.1f} nm; s = {s0:.3f}")
print(f"resistance unit h/(2e^2N) = {unit_r:.2f} ohm")
print(f"Andreev probability per hit = {gamma**2/(2-gamma)**2:.5f}")
print(f"classical mean barrier hits = {mean_hits:.6f}")
print(f"coherent angle psi = {coherent_angle(s0, gamma):.4f} rad")
print("Contact resistance: reduced value; kilo-ohm")
for label, value in (("clean superconducting", r_clean),
                     ("disordered incoherent", r_inc),
                     ("disordered coherent", r_coh),
                     ("disordered normal state", s0 + 1 / gamma)):
    print(f"{label}: {value:.3f}; {value*unit_r/1e3:.3f} kohm")
print(f"incoherent/coherent resistance ratio = {r_inc/r_coh:.3f}")
print(f"best disorder length = {s_best*ohmic_path*1e6:.3f} um; s = {s_best:.3f}")
print(f"minimum resistance = {r_best:.3f}; {r_best*unit_r/1e3:.3f} kohm")
print("Gamma; clean reduced resistance; minimum coherent; minimum*Gamma")
for g in (0.2, 0.1, 0.05, 0.01):
    best = optimum(g)[1]
    print(f"{g:.2f}; {r_incoherent(0,g):.2f}; {best:.3f}; {best*g:.4f}")
print(f"Random-plane checks, {n_samples} samples, reduced resistance")
print(f"normal: simulation {sim_normal:.3f}; formula {s0+1/gamma:.3f}")
print(f"T eigenvalues: simulation {sim_eig:.3f}; formula {r_coh:.3f}")
print(f"time reversal: simulation {sim_sym:.3f}; formula {r_coh:.3f}")
print(f"broken reversal: simulation {sim_broken:.3f}; incoherent {r_inc:.3f}")
print(f"mean w = {w_mean:.4f}; mean w^2 = {w_square:.3f}; 1+2s = {1+2*s0:.3f}")
print(f"Energy checks in the {n_planes}-plane model")
for ratio, sim, formula in zip(energy_ratios[1:], factor_sim, factor_formula):
    print(f"F at {ratio:.0f} Thouless energies: simulation {sim:.3f}; "
          f"formula {formula:.3f}")
print(f"resistance at 10 Thouless energies: simulation {1/g_energy[2]:.2f}; "
      f"weak-conversion estimate {r_energy:.2f}")
print(f"conductance ratio at 10 Thouless energies = {g_energy[2]/g_energy[0]:.3f}")
print("Neglected effects")
print(f"Thouless energy = {thouless*1e6:.2f} ueV; kT = {thermal*1e6:.2f} ueV")
print(f"conductance change at 3.5 kT = {100*(g_energy[1]/g_energy[0]-1):.2f} %")
print(f"kT/superconducting gap = {thermal/sc_gap:.4f}")
print(f"phase length from two-dimensional formula = {phase_length*1e6:.2f} um")
print(f"field for h/(2e) through length squared = {field*1e3:.2f} mT")
print(f"Fermi energy = {fermi*1e3:.1f} meV; mass at Fermi level = {mass:.4f} m_e")
print(f"mass increase from nonparabolicity = {100*(mass/edge_mass-1):.1f} %")
print(f"resistance change from angular delta barrier = {100*angular_change:.2f} %")
print(f"finite-mode scale (1+s)/N = {100*(1+s0)/modes:.2f} %")

# tolerances cover sampling noise and corrections of relative order (1+s)/N
assert abs(sim_normal / (s0 + 1 / gamma) - 1) < 0.06
assert abs(sim_eig / r_coh - 1) < 0.08
assert abs(sim_sym / r_coh - 1) < 0.15
assert abs(sim_broken / r_inc - 1) < 0.25
assert abs(w_mean - 1) < 0.02
assert abs(w_square / (1 + 2 * s0) - 1) < 0.15
assert sim_sym < r_clean
assert g_energy[2] < 0.75 * g_energy[0]
# the ladder must reduce to the zero-energy moment of w
assert abs(return_factor(0.0) / (1 + 2 * s0) - 1) < 1e-10
assert np.all(abs(factor_sim / factor_formula - 1) < 0.15)
# ten discrete planes make F too small at both energies; the same disorder
# spread continuously gives about 1.36 at 10 and 1.07 at 30 Thouless energies.
# Both energies exceed the Al gap, so they test the model, not this contact
assert factor_formula[1] < 1 and factor_sim[1] < 1
# the estimate also omits higher orders in the barrier transparency
assert abs(1 / g_energy[2] / r_energy - 1) < 0.25
print("PASS")
```

Printed output:

```
Rough InSb/Al inputs
density = 3.00e+11 cm^-2; mobility = 20000 cm2/Vs
width = 2.00 um; length = 1.00 um
barrier transparency = 0.20; temperature = 50 mK
band-edge mass = 0.014 m_e; InSb gap = 0.24 eV
Al superconducting gap = 0.20 meV
Derived values
Fermi wave number = 0.1373 nm^-1; modes N = 87
transport mean free path = 180.7 nm
Ohmic scattering length = 283.9 nm; s = 3.522
resistance unit h/(2e^2N) = 148.35 ohm
Andreev probability per hit = 0.01235
classical mean barrier hits = 1.000000
coherent angle psi = 0.9654 rad
Contact resistance: reduced value; kilo-ohm
clean superconducting: 40.500; 6.008 kohm
disordered incoherent: 44.022; 6.531 kohm
disordered coherent: 11.001; 1.632 kohm
disordered normal state: 8.522; 1.264 kohm
incoherent/coherent resistance ratio = 4.002
best disorder length = 0.953 um; s = 3.357
minimum resistance = 10.993; 1.631 kohm
Gamma; clean reduced resistance; minimum coherent; minimum*Gamma
0.20; 40.50; 10.993; 2.1987
0.10; 180.50; 23.370; 2.3370
0.05; 760.50; 48.042; 2.4021
0.01; 19800.50; 245.246; 2.4525
Random-plane checks, 16 samples, reduced resistance
normal: simulation 8.546; formula 8.522
T eigenvalues: simulation 11.142; formula 11.001
time reversal: simulation 11.206; formula 11.001
broken reversal: simulation 42.381; incoherent 44.022
mean w = 0.9999; mean w^2 = 8.069; 1+2s = 8.045
Energy checks in the 10-plane model
F at 10 Thouless energies: simulation 1.022; formula 1.029
F at 30 Thouless energies: simulation 0.743; formula 0.745
resistance at 10 Thouless energies: simulation 43.10; weak-conversion estimate 42.87
conductance ratio at 10 Thouless energies = 0.260
Neglected effects
Thouless energy = 49.58 ueV; kT = 4.31 ueV
conductance change at 3.5 kT = -0.73 %
kT/superconducting gap = 0.0215
phase length from two-dimensional formula = 10.65 um
field for h/(2e) through length squared = 2.07 mT
Fermi energy = 43.4 meV; mass at Fermi level = 0.0191 m_e
mass increase from nonparabolicity = 36.2 %
resistance change from angular delta barrier = -1.97 %
finite-mode scale (1+s)/N = 5.20 %
PASS
```
